# Uncertainty of the Hafnia–Silicon Conduction Offset: Limits and First Corrections

## What goes wrong without a rule for the uncertainty

Suppose that spectroscopy of a hafnia film on silicon gives a conduction offset of 1.83 eV, and that a calculation, taken here as free of error, predicts 1.70 eV. Do they disagree? The offset was obtained by subtracting a valence offset, uncertain by 0.08 eV, from a gap, uncertain by 0.10 eV. If the uncertainties are subtracted along with the values, the result is 0.02 eV, and the discrepancy of 0.13 eV looks like 6.5 uncertainties. If they are added, the result is 0.18 eV, and the discrepancy is less than one. The verdict depends on a rule that the measured values do not supply.

For independent errors the uncertainty is 0.13 eV, so the discrepancy is about one standard uncertainty and decides nothing. These notes derive that value and study it in two limits: one input dominating, and two inputs nearly equal. Each limit has a leading term and a first correction, which show what a better measurement would gain.

## The offset and its sign

Let $G$ be the hafnia gap, $S$ the silicon gap, and $V$ the valence offset, positive when the hafnia valence edge lies below that of silicon. Put the silicon valence edge at zero energy. The other edges are then

- silicon conduction edge: $S$;
- hafnia valence edge: $-V$;
- hafnia conduction edge: $-V+G$.

The conduction offset $C$ is the height of the hafnia conduction edge above that of silicon:

$$C=(G-V)-S=G-S-V .$$

A different energy zero would add the same constant to both conduction edges and cancel. The inputs are

$$G=5.70\pm0.10\ \text{eV},\qquad V=2.75\pm0.08\ \text{eV},\qquad S=1.12\ \text{eV}.$$

The hafnia conduction edge lies $5.70-2.75=2.95$ eV above the silicon valence edge, so

$$C=2.95-1.12=1.83\ \text{eV}.$$

Here $G$ must be the transport gap, the energy needed to create a separated electron and hole, and $V$ must refer to the edges at the interface. Both conditions are examined below.

## From errors to the standard uncertainty

Each ± is read as one standard uncertainty, the root-mean-square size of an error with zero mean. Write the errors as $\delta G$ and $\delta V$, with $\langle\delta G^2\rangle=u_G^2$ and $\langle\delta V^2\rangle=u_V^2$. The silicon gap is treated as exact, so $\delta S=0$ and

$$\delta C=\delta G-\delta V .$$

Squaring and averaging gives

$$u_C^2=\langle\delta G^2\rangle-2\langle\delta G\,\delta V\rangle+\langle\delta V^2\rangle
=u_G^2+u_V^2-2\langle\delta G\,\delta V\rangle .$$

The minus sign in $\delta C$ survives only in the cross term, because squaring removes it from $\delta V^2$. For independent errors the average of the product is the product of the averages, $\langle\delta G\rangle\langle\delta V\rangle=0$. Hence

$$u_C=\sqrt{u_G^2+u_V^2}.$$

No approximation for small errors was needed, since $C$ is linear in its inputs, and no shape of the error distribution was assumed. The numbers give

$$u_C=\sqrt{0.0100+0.0064}\ \text{eV}=\sqrt{0.0164}\ \text{eV}=0.1281\ \text{eV},$$

and therefore $C=1.83\pm0.13$ eV. A direct sum over the joint distribution of two normal errors, listed in the numerical output, also gives 0.1281 eV.

The two values in the opening are the extremes of the cross term. Write $\langle\delta G\,\delta V\rangle=\rho\,u_Gu_V$, with correlation $\rho$ between $-1$ and $1$. For $\rho=1$ the right side is $(u_G-u_V)^2$ and $u_C=0.02$ eV. For $\rho=-1$ it is $(u_G+u_V)^2$ and $u_C=0.18$ eV. Independence, $\rho=0$, lies between them.

## First limit: one uncertainty dominates

Let $u_G$ be the larger uncertainty and define $q=u_V^2/u_G^2$. Then

$$u_C=u_G\sqrt{1+q}.$$

For small $q$, try $\sqrt{1+q}=1+aq+\dots$. Its square is $1+2aq+\dots$, which must equal $1+q$, so $a=\tfrac12$. The leading term and first correction are

$$u_C\simeq u_G\left(1+\frac q2\right)=u_G+\frac{u_V^2}{2u_G}.$$

The smaller uncertainty enters through its square. An input ten times less uncertain than the other raises the total by about 0.5%, not 10%.

The error of this approximation can be bounded. Multiply and divide the difference by the sum of its two terms:

$$1+\frac q2-\sqrt{1+q}
=\frac{(1+q/2)^2-(1+q)}{1+q/2+\sqrt{1+q}}
=\frac{q^2/4}{1+q/2+\sqrt{1+q}} .$$

The right side is never negative, so the corrected value is never too small. For $q\ge0$ the denominator is at least 2, so the excess is at most $q^2/8$.

The present data are a severe trial, because $q=0.0064/0.0100=0.64$ is not small. The leading term, 0.100 eV, is 22% below the full value. With the first correction,

$$u_C\simeq 0.100+\frac{0.0064}{0.200}=0.132\ \text{eV},$$

which is 3% above 0.1281 eV. The excess of 0.004 eV respects the bound $0.10\times0.64^2/8=0.005$ eV. To two decimals the corrected value already gives 0.13 eV.

The silicon gap is a case where this limit applies well. Suppose it had an independent uncertainty $u_S=0.01$ eV. The dominant part is now $u_C$ itself, and the correction is

$$\frac{u_S^2}{2u_C}=\frac{0.0001}{2\times0.1281}\ \text{eV}=0.0004\ \text{eV}.$$

The total becomes 0.1285 eV. Calling the silicon gap exact is therefore harmless at the quoted precision.

## Second limit: nearly equal uncertainties

The uncertainties 0.10 and 0.08 eV are closer to equality than to dominance. Define their mean and half-difference,

$$\bar u=\frac{u_G+u_V}{2}=0.09\ \text{eV},\qquad
\Delta=\frac{u_G-u_V}{2}=0.01\ \text{eV},$$

so that $u_G=\bar u+\Delta$ and $u_V=\bar u-\Delta$. Then

$$u_C^2=(\bar u+\Delta)^2+(\bar u-\Delta)^2=2\bar u^2+2\Delta^2,$$

because the terms $\pm2\bar u\Delta$ cancel. Taking the root and using the same expansion, now with $q=\Delta^2/\bar u^2$,

$$u_C=\sqrt2\,\bar u\sqrt{1+\frac{\Delta^2}{\bar u^2}}
\simeq\sqrt2\left(\bar u+\frac{\Delta^2}{2\bar u}\right).$$

There is no term linear in $\Delta$: exchanging the two uncertainties reverses $\Delta$ but leaves $u_C$ unchanged. The leading term is $\sqrt2\times0.09=0.1273$ eV, and the correction is $\sqrt2\times0.0001/0.18=0.0008$ eV. Their sum is 0.1281 eV, equal to the full value at this precision. The small parameter is $q=1/81$, against 0.64 in the first limit, which explains the better agreement.

The factor $\sqrt2$, where full addition would give 2, expresses partial cancellation: independent errors sometimes reinforce and sometimes oppose each other.

## Which measurement to improve

The gap contributes $0.0100/0.0164=61\%$ of the variance and the valence offset 39%. Halving one uncertainty while the other is held fixed gives

$$\sqrt{0.05^2+0.08^2}=0.094\ \text{eV}\quad\text{(gap improved)},$$

$$\sqrt{0.10^2+0.04^2}=0.108\ \text{eV}\quad\text{(valence offset improved)}.$$

The gap is the better target if both improvements cost the same effort. Even a perfect gap measurement would leave 0.08 eV. Once one uncertainty has been made much smaller than the other, the problem lies in the first limit, where further work on the smaller uncertainty brings little.

## What the ± says about probability

A standard uncertainty does not by itself fix a probability. If both errors are normal and independent, their difference is normal too. To see this, note that a normal error of standard uncertainty $u$ has $\langle e^{ik\delta}\rangle=e^{-k^2u^2/2}$. For independent errors these averages multiply, giving $e^{-k^2(u_G^2+u_V^2)/2}$, which is the form for a normal error of standard uncertainty $u_C$. One standard uncertainty then covers 68.3%, and 95% coverage needs a half-width of $1.96\,u_C=0.251$ eV, or an interval from 1.58 to 2.08 eV.

The ± values might instead be hard limits $a_G$ and $a_V$, with every error inside them equally likely. The variance of one such error is

$$\frac1{2a}\int_{-a}^{a}x^2\,dx=\frac1{2a}\,\frac{2a^3}{3}=\frac{a^2}{3}.$$

The standard uncertainty of $C$ becomes $\sqrt{0.0164/3}=0.074$ eV, while the greatest possible error is $0.10+0.08=0.18$ eV. A report should say which meaning its ± has, since the same digits lead to 0.13 or 0.07 eV.

## When one edge reading enters twice

Independence fails if the same reading of the hafnia valence edge is used for both $G$ and $V$. Let that reading have error $e$, and let the hafnia conduction-edge and silicon valence-edge readings have independent errors $w$ and $s$. A gap is conduction edge minus valence edge, and $V$ is silicon valence edge minus hafnia valence edge, so

$$\delta G=w-e,\qquad \delta V=s-e,\qquad \delta C=\delta G-\delta V=w-s .$$

The shared error cancels. Since $\langle w^2\rangle=u_G^2-u_e^2$ and $\langle s^2\rangle=u_V^2-u_e^2$,

$$u_{\rm shared}^2=u_G^2+u_V^2-2u_e^2 .$$

For small $u_e$ the square-root expansion, with $q=-2u_e^2/u_C^2$, gives

$$u_{\rm shared}\simeq u_C-\frac{u_e^2}{u_C}.$$

Take $u_e=0.05$ eV with the total uncertainties of $G$ and $V$ held fixed. The correlation is $0.0025/(0.10\times0.08)=0.313$. The first correction gives $0.1281-0.0195=0.109$ eV, and the full formula gives 0.107 eV. Here the independent rule overstates the uncertainty. It would understate it if a common cause moved $G$ and $V$ in opposite directions.

## Shifts that the ± does not contain

### Optical and transport gaps

An optical measurement may find the energy of a bound electron–hole pair, an exciton. This lies below the transport gap by the binding energy $E_b$, so $G$, and with it $C$, must be raised by $E_b$.

For an estimate, let the pair have reduced mass $\mu$ and attract in a medium of relative permittivity $\varepsilon$. Measure distance in units of

$$a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{\mu e^2}.$$

The kinetic and Coulomb terms then share the factor $\hbar^2/(\mu a^2)$, and what remains is the hydrogen problem in atomic units, with ground-state energy $-\tfrac12$. Thus

$$E_b=\frac{\hbar^2}{2\mu a^2}=13.6\ \text{eV}\times\frac{\mu/m_e}{\varepsilon^2}.$$

With the rough value $\mu=0.3\,m_e$, electronic screening ($\varepsilon=4$) gives 0.255 eV and a radius of 0.71 nm. Static screening ($\varepsilon=20$), which includes the response of the ions, gives 0.010 eV and 3.53 nm. The smaller radius is not much above a lattice constant, so a continuous medium is doubtful there. Both values are for bulk hafnia. In a film no thicker than the exciton radius, confinement raises the binding. Weaker screening outside the film, as in vacuum, raises it further, and the two together can do so severalfold. Stronger screening outside lowers it, as silicon does when only electronic screening acts in the hafnia. The two values show the sensitivity to screening and are not strict bounds. The larger is twice the propagated uncertainty and the smaller is far below it, so whether the kind of gap matters here depends on the screening.

### Fields in the film and in silicon

Photoemission averages levels over depth. Let $z$ point outward from the interface, $t$ be the film thickness and $\lambda$ the attenuation length, taken equal in both materials. Film signal from $z$ is weighted by $e^{-(t-z)/\lambda}$, hence in proportion to $e^{z/\lambda}$. Its mean distance from the interface is

$$d=\frac{\int_0^t z\,e^{z/\lambda}dz}{\int_0^t e^{z/\lambda}dz}
=\frac{\lambda t e^{t/\lambda}-\lambda^2(e^{t/\lambda}-1)}{\lambda(e^{t/\lambda}-1)}
=t-\lambda+\frac{t}{e^{t/\lambda}-1},$$

where the numerator was integrated by parts and $e^x/(e^x-1)=1+1/(e^x-1)$ was used.

For a thin film set $x=t/\lambda$. From $e^x-1=x(1+x/2+x^2/6+\dots)$,

$$\frac{x}{e^x-1}=1-\frac x2+\left(\frac14-\frac16\right)x^2+\dots
=1-\frac x2+\frac{x^2}{12}+\dots$$

Since $d=\lambda[x-1+x/(e^x-1)]$, this gives

$$d\simeq\frac t2+\frac{t^2}{12\lambda}.$$

The leading term is the middle of the film; the correction moves the mean toward the surface, where electrons escape more easily. For $t=3$ nm and $\lambda=2$ nm it gives $1.50+0.375=1.88$ nm, against 1.86 nm from the full expression. For a thick film, $d$ tends to $t-\lambda$.

An outward field $F$ raises electron levels by $eFz$. The film average rises by $eF_{\rm ox}d$. Silicon signal comes from $z<0$ with mean depth $\lambda$, so its average falls by $eF_{\rm Si}\lambda$ if the field is constant over that depth. The apparent valence offset, silicon level minus film level, is

$$V_{\rm app}=V-e(F_{\rm Si}\lambda+F_{\rm ox}d).$$

Assume $F_{\rm ox}=0.20$ MV/cm, or 0.020 V/nm. Take static relative permittivities of 20 for hafnia and 11.7 for silicon. Without interface charge, continuity of displacement gives $F_{\rm Si}=0.20\times20/11.7=0.34$ MV/cm. The shifts are 0.037 eV from the film and 0.068 eV from silicon, in total 0.106 eV before rounding. A true $V$ of 2.75 eV would appear as 2.644 eV. Conversely, if 2.75 eV is the uncorrected reading, the true $V$ is larger by 0.106 eV and $C$ falls to 1.72 eV. An inward field reverses the sign. Screening weakens the field deeper in silicon, so the silicon part, and with it the total shift, is an upper estimate for this interface field. Mobile carriers gathered at the interface add to this screening and reduce the silicon part further.

### Temperature

For silicon, the assumed model law $S(T)=1.170-4.73\times10^{-4}\,T^2/(T+636)$, in eV with $T$ in kelvin, makes the gap shrink by 0.028 eV from 300 to 400 K. At fixed $G$ and $V$ this raises $C$ by 0.028 eV. An assumed hafnia slope of $-0.3$ meV/K lowers $C$ by 0.030 eV. The near cancellation depends on the assumed slope and on holding $V$ fixed, so it should not be relied on.

## Beside a real gate stack

A hafnia gap somewhat below 6 eV and a conduction offset between 1.5 and 2 eV are of the usual rough size for hafnia on silicon, and a 3 nm film is a realistic thickness. Real stacks need not have flat bands. The field assumed above shifts the offset inferred from photoemission by up to about 0.1 eV, but not the offset at the interface itself. Real stacks often also contain a thin silicon-oxide layer between hafnia and silicon, whose voltage drop is not included here. It can matter as much: at the same displacement, 1 nm of oxide with relative permittivity 3.9 has a field of $0.020\times20/3.9=0.103$ V/nm and so adds about 0.10 eV to the shift. Take 1 eV as a rough criterion for a barrier that limits leakage. The central value exceeds it by $0.83/0.1281=6.5$ standard uncertainties, and the field-corrected 1.72 eV exceeds it as well. That margin concerns the band edge alone: leakage also depends on thickness, tunnelling mass, applied field and defects.

The value $1.83\pm0.13$ eV thus holds for independent input errors, a transport gap and interface band edges. A correction for an exciton or a field changes the central value and brings an uncertainty of its own, to be added in quadrature if it is independent of the others.

## Numbers as computed

```
Hafnia gap: 5.70 +/- 0.10 eV
Valence offset: 2.75 +/- 0.08 eV
Silicon gap, taken as exact: 1.12 eV
Hafnia conduction edge above Si valence edge: 2.95 eV
Conduction offset: 1.83 eV
Gap variance: 0.0100 eV^2
Valence-offset variance: 0.0064 eV^2
Sum of variances: 0.0164 eV^2
Combined standard uncertainty: 0.1281 eV
Rounded result: 1.83 +/- 0.13 eV
Joint sum, normal errors: mean 1.8300, std 0.1281 eV
Variance share of gap: 61.0 %
Variance share of valence offset: 39.0 %
Uncertainty if gap error is halved: 0.094 eV
Uncertainty if valence error is halved: 0.108 eV
Normal coverage of one standard uncertainty: 68.3 %
Half-width for 95 % normal coverage: 0.251 eV
95 % interval: 1.58 to 2.08 eV
Flat errors, standard uncertainty: 0.0739 eV
Hard limits, extreme error: 0.18 eV
Shared edge-reading error, assumed: 0.05 eV
Resulting correlation of gap and valence offset: 0.313
Uncertainty with shared edge: 0.107 eV
Trial silicon-gap uncertainty: 0.01 eV
Combined uncertainty including it: 0.1285 eV
Exciton reduced mass, rough: 0.3 electron masses
Hafnia permittivity, rough: electronic 4, static 20
Exciton binding, electronic screening: 0.255 eV
Exciton binding, static screening: 0.010 eV
Exciton radius, electronic screening: 0.71 nm
Exciton radius, static screening: 3.53 nm
Film thickness: 3.0 nm; attenuation length: 2.0 nm
Silicon relative permittivity: 11.7
Oxide field, assumed: 0.20 MV/cm
Silicon field from continuity: 0.34 MV/cm
Mean film distance from interface: 1.86 nm
Level shift from film field: 0.037 eV
Level shift from silicon field: 0.068 eV
Apparent valence offset, outward field: 2.644 eV
Total error in valence offset: -0.106 eV
Heating range: 300 to 400 K
Change of C from silicon gap on heating: +0.028 eV
Hafnia gap slope, assumed: -0.3 meV/K
Change of C from hafnia gap on heating: -0.030 eV
Rough barrier wanted against leakage: 1.0 eV
Margin above it: 6.5 standard uncertainties
```
